# Confined optical phonons in GaAs layers: wavevectors and Raman polarisation

## Problem

A slab of \(n\) GaAs monolayers, grown along \(z=[001]\), lies between thick AlAs barriers. One monolayer, a cation plane and an As plane, has thickness \(d=a/2\), where \(a\) is the cubic lattice constant. Consider vibrations along \(z\) with no in-plane wavevector, so that each atomic plane moves rigidly.

Model the crystal as a chain of planes in which neighbours are joined by one force constant \(K\), the same in both materials. Per atom, the masses are \(M_G\) (Ga), \(M_L\) (Al) and \(M_A\) (As), with \(M_L<\mu<M_G<M_A\) and \(1/\mu=1/M_G+1/M_A\).

1. At which bulk wavevectors do the GaAs-like optical modes \(m=1,\dots,n\) lie if the Al planes are immobile?
2. What changes when the Al planes move?
3. In Raman backscattering along \(z\), with polarisations along the cubic axes \(x,y\), which modes appear for parallel and which for crossed polarisations?

Evaluate the case \(n=6\), \(K=90\) N/m, with atomic masses rounded to 70, 27 and 75 u for Ga, Al and As.

## A tempting solution, which is wrong

The slab is bounded by two interface As planes a distance \(nd\) apart. The vibration cannot enter the AlAs, so it must vanish at these planes. A standing wave with nodes there has

\[
q_m=\frac{m\pi}{nd}\qquad\text{(wrong)} .
\]

For odd \(m\) the displacement pattern is symmetric about the middle of the slab. The mode is therefore fully symmetric, its Raman tensor is diagonal, and it appears for parallel polarisations. Even modes are antisymmetric and appear for crossed polarisations (also wrong).

## Where it fails

Number the cation planes so that \(j=1,\dots,n\) are Ga, while \(j\le 0\) and \(j\ge n+1\) are Al. Let \(u_j\) be the cation displacements and \(v_{j+1/2}\) those of the As planes between them. The left interface As plane obeys

\[
-M_A\omega^2v_{1/2}=K(u_0+u_1-2v_{1/2}).
\]

If \(v_{1/2}=0\), then \(u_0=-u_1\): the first Al plane moves as far as the outermost Ga plane. This contradicts the premise that the vibration stops at the interface. If instead the Al plane is at rest, the As plane is still pulled by its Ga neighbour and moves. The node belongs on the Al plane.

The polarisation argument treats the displacement as a scalar. It is the \(z\) component of a vector, and an operation that exchanges the two halves of the slab also reverses its sign. This interchanges the two classes.

## Right solution: wavevectors

**One equation for the cations.** The equations of motion are

\[
-M_j\omega^2u_j=K(v_{j+1/2}+v_{j-1/2}-2u_j),
\]
\[
-M_A\omega^2v_{j+1/2}=K(u_j+u_{j+1}-2v_{j+1/2}).
\]

The second gives

\[
v_{j+1/2}=\frac{K(u_j+u_{j+1})}{2K-M_A\omega^2}.
\]

The denominator is not zero in the GaAs optical band, which will be seen to start at \(\omega^2=2K/M_G>2K/M_A\). Inserting this in the first equation,

\[
(2K-M_j\omega^2)u_j=\frac{K^2}{2K-M_A\omega^2}\,(u_{j-1}+2u_j+u_{j+1}),
\]

and therefore

\[
u_{j+1}+u_{j-1}=2c_ju_j,\qquad
2c_j=\frac{(2K-M_j\omega^2)(2K-M_A\omega^2)}{K^2}-2 .
\]

Since all As planes and springs are alike, this also holds at the interfaces. The material enters through the mass of cation \(j\) alone.

**Bulk branch.** In bulk GaAs, \(u_j\propto e^{ij\theta}\) with \(\theta=qd\), so \(c_G=\cos\theta\). Then

\[
(2K-M_G\omega^2)(2K-M_A\omega^2)=2K^2(1+\cos\theta)=4K^2\left(1-\sin^2\tfrac{\theta}{2}\right).
\]

Multiplying out, cancelling \(4K^2\) and dividing by \(M_GM_A\) gives

\[
\omega^4-\frac{2K}{\mu}\omega^2+\frac{4K^2\sin^2(\theta/2)}{M_GM_A}=0 .
\]

The upper root is the optical branch,

\[
\omega^2(\theta)=\frac K\mu+K\sqrt{\frac1{\mu^2}-\frac{4\sin^2(\theta/2)}{M_GM_A}} .
\]

It falls from \(2K/\mu\) at \(\theta=0\) to \(2K/M_G\) at \(\theta=\pi\), that is, at \(q=2\pi/a\).

**Immobile Al planes.** Now \(u_0=u_{n+1}=0\). Inside the slab the general solution is \(A\sin j\theta+B\cos j\theta\). The left condition gives \(B=0\), and the right one gives \(\sin[(n+1)\theta]=0\). Hence

\[
q_m=\frac{m\pi}{(n+1)d}=\frac{2\pi}{a}\,\frac{m}{n+1},\qquad m=1,\dots,n .
\]

The values \(m=0\) and \(m=n+1\) make every \(u_j\) vanish, and then every \(v\) as well, so they are not modes. The count is complete. The \(2n+1\) moving planes have \(n\) optical modes, \(n\) acoustic modes at the same \(\theta\), and one mode at \(\omega^2=2K/M_A\) in which the cations rest and successive As planes move oppositely.

**Moving Al planes.** In the GaAs optical band \(2K-M_A\omega^2<0\). Also \(2K-M_L\omega^2>0\), because \(\omega^2\le2K/\mu<2K/M_L\). Thus \(c_L<-1\), and no travelling wave exists in the AlAs. The solution that decays to the left is \(u_j=u_0\kappa^{|j|}\) for \(j\le0\), with

\[
\kappa+\frac1\kappa=2c_L,\qquad -1<\kappa<0 .
\]

The cation equation at \(j=0\) reads \(u_1=(2c_L-\kappa)u_0=u_0/\kappa\), so \(u_0=\kappa u_1\). Write \(u_j=\sin(j\theta+\varphi)\) in the slab. Then

\[
\sin\varphi=\kappa\sin(\theta+\varphi)=\kappa(\sin\theta\cos\varphi+\cos\theta\sin\varphi),
\]
\[
\tan\varphi=\frac{\kappa\sin\theta}{1-\kappa\cos\theta}.
\]

The right interface is the mirror image of the left one, so \(\sin[(n+1-j)\theta+\varphi]\) must equal \(\pm\sin(j\theta+\varphi)\) for all \(j\). The sum of the two arguments must then be a multiple of \(\pi\):

\[
(n+1)\theta+2\varphi=m\pi .
\]

The phase \(\varphi\) is continuous and vanishes at \(\theta=0\) and \(\theta=\pi\). The left side therefore runs from 0 to \((n+1)\pi\) and passes each \(m\pi\) with \(m=1,\dots,n\). For the example it was checked to rise steadily, so each \(m\) gives one mode.

The frequencies still lie on the bulk branch of this model, since the Ga planes obey the bulk equation. What changes is the wavevector. Define \(\delta\) by \(\theta=m\pi/(n+\delta)\); then \(\delta=1+2\varphi/\theta\). For small \(\theta\), \(\varphi\simeq\kappa\theta/(1-\kappa)\), and

\[
\delta_0=1+\frac{2\kappa}{1-\kappa}=\frac{1+\kappa}{1-\kappa},\qquad
\delta_0^2=\frac{\kappa+1/\kappa+2}{\kappa+1/\kappa-2}=\frac{c_L+1}{c_L-1}.
\]

At the band top \(\omega^2=2K/\mu\), and \(1-M_A/\mu=-M_A/M_G\). Therefore

\[
c_L+1=2\left(1-\frac{M_L}{\mu}\right)\left(1-\frac{M_A}{\mu}\right)=-2r,\qquad
r=\frac{M_A}{M_G}\left(1-\frac{M_L}{\mu}\right),
\]
\[
\delta_0=\sqrt{\frac{r}{1+r}} .
\]

**Limits.** For \(M_L\to\infty\), \(r\to-\infty\) and \(\delta_0\to1\): the immobile-plane rule returns. For a light barrier cation \(r>0\), so \(\delta_0<1\). Even \(M_L\to0\) gives only \(\sqrt{M_A/(M_A+M_G)}\), because a light plane follows its neighbours instead of standing still. As \(M_L\to\mu\) from below, \(\delta_0\to0\), the value of the wrong solution; but then \(\kappa\to-1\) at the band top, where the decay into the barrier is lost. The modes of a finite slab lie below the band top, so they still have \(|\kappa|<1\) and remain confined.

## Right solution: polarisations

**Symmetry.** Reflection of the pattern gives

\[
u_{n+1-j}=(-1)^{m+1}u_j .
\]

The slab centre lies on a Ga plane for odd \(n\) and on an As plane for even \(n\). Either way, with ideal interfaces and equal barriers, the structure is unchanged by a half-turn about \(x\) through a central atom, and by \(S_4\), a quarter-turn about \(z\) combined with \(z\to-z\). Both exchange the halves of the slab and reverse \(u_z\), so

\[
u_j\to-u_{n+1-j}=(-1)^mu_j .
\]

An odd mode changes sign and an even mode does not. The first-order Raman tensor \(R\) is linear in the mode amplitude and must behave in the same way. The half-turn takes \(y\to-y\), so it reverses \(R_{xy}\) and preserves \(R_{xx}\) and \(R_{yy}\). Odd modes can thus have only \(R_{xy}\) in the layer plane, and even modes only the diagonal elements. \(S_4\) exchanges \(x^2\) and \(y^2\), which makes the diagonal elements of an even mode equal:

- odd \(m\), symmetry \(B_2\) of the group \(D_{2d}\): crossed polarisations, \(z(x,y)\bar z\);
- even \(m\), symmetry \(A_1\): parallel polarisations, \(z(x,x)\bar z\).

The symbols in brackets are the incident and scattered polarisations. The small wavevector of the light has been neglected.

**Bond picture.** Symmetry tells what may appear; a model shows how it does. Give a bond of length \(\rho\) and unit direction \(\mathbf e\), from cation to As, the polarisability \(s[f(\rho)\mathbf 1+g(\rho)\,\mathbf e\mathbf e]\), with strength \(s=s_G\) for Ga–As and \(s_L\) for Al–As. If the As atom moves by \(\Delta\) along \(z\) relative to the cation, the length changes by \(e_z\Delta\), and \(e_x\) and \(e_y\) change by \(-e_xe_z\Delta/\rho\) and \(-e_ye_z\Delta/\rho\). With \(B=g'-2g/\rho\),

\[
\delta\alpha_{xy}=sB\,e_xe_ye_z\Delta,\qquad
\delta\alpha_{xx}=s(f'+Be_x^2)e_z\Delta .
\]

The four bonds of a cation point along \((1,1,1)\), \((-1,-1,1)\), \((1,-1,-1)\) and \((-1,1,-1)\), each divided by \(\sqrt3\). All have \(e_xe_ye_z=1/(3\sqrt3)\), whereas \(e_z\) is positive for two and negative for two. Summing over bonds,

\[
R_{xy}=\frac{2B}{3\sqrt3}\sum_js_j(v_{j+1/2}+v_{j-1/2}-2u_j),
\]
\[
R_{xx}=\frac{2}{\sqrt3}\left(f'+\frac B3\right)\sum_js_j(v_{j+1/2}-v_{j-1/2}).
\]

The first sum adds relative displacements and cancels for even \(m\). In the second, neighbouring terms cancel within each material and leave \((s_G-s_L)(v_R-v_L)\), where \(v_L,v_R\) belong to the interface As planes. For odd \(m\), \(v_R=v_L\) and this vanishes. For even \(m\), \(v_R=-v_L\), and it survives if the two kinds of bond differ.

With immobile Al, the cation sum that sets the Ga-plane part of \(R_{xy}\) follows from \(2\sin(\theta/2)\sin j\theta=\cos[(j-\tfrac12)\theta]-\cos[(j+\tfrac12)\theta]\). The terms cancel in pairs, and \((n+\tfrac12)\theta=m\pi-\theta/2\), so

\[
\sum_{j=1}^n\sin j\theta=\frac{1-(-1)^m}{2}\cot\frac{m\pi}{2(n+1)} .
\]

**Near resonance.** A longitudinal mode also carries an electric potential, whose slope follows the relative displacement. The potential is odd about the centre for odd \(m\) and even for even \(m\), apart from a constant that does not scatter. It acts on the difference between the electron and hole densities. If both are symmetric, odd modes drop out; if they are also equal, even modes do too. Being a scalar, the potential leaves the polarisation unchanged. This Fröhlich scattering therefore gives even modes in parallel polarisation.

**Choice of axes.** For polarisations along \([110]\) and \([\bar110]\), the parallel element for \([110]\) is \(R_{xx}+R_{xy}\), and the crossed one is \((R_{yy}-R_{xx})/2=0\). Both classes then appear in parallel geometry and neither in crossed, so this choice does not separate them, whereas the cubic axes do.

## The case of six monolayers

The reduced mass is \(\mu=70\times75/145=36.207\) u, or \(6.012\times10^{-26}\) kg. The band top is \(\omega=\sqrt{180/(6.012\times10^{-26})}=5.47\times10^{13}\ \mathrm{s^{-1}}\), which is 290.5 cm⁻¹. The zone-edge value is 208.9 cm⁻¹. The measured LO frequency of GaAs at the zone edge is near 240 cm⁻¹, so this chain exaggerates the dispersion, and the frequencies below belong to the model, not to real GaAs.

For Al, \(r=(75/70)(1-27/36.207)=0.272\) and \(\delta_0=\sqrt{0.272/1.272}=0.46\). Diagonalising the chain with a 100-monolayer slab gives the same value.

| \(m\) | \(q\), Al fixed (\(2\pi/a\)) | \(\omega\), Al fixed (cm⁻¹) | \(q\), Al moving (\(2\pi/a\)) | \(\omega\), Al moving (cm⁻¹) |
|---|---|---|---|---|
| 1 | 0.143 | 288.7 | 0.155 | 288.3 |
| 2 | 0.286 | 283.2 | 0.308 | 282.0 |
| 3 | 0.429 | 274.2 | 0.459 | 271.9 |
| 4 | 0.571 | 261.8 | 0.606 | 258.2 |
| 5 | 0.714 | 246.1 | 0.750 | 241.7 |
| 6 | 0.857 | 227.3 | 0.886 | 223.2 |

For \(m=1\), \(\theta=0.1545\pi=0.485\) and \(\varphi=-0.128\), so \(7\theta+2\varphi=3.14\), as required. The wrong rule gives \(q_1=1/6=0.167\). The value with moving Al, 0.155, lies about midway between this and 0.143, so for the first mode (\(m=1\)) of this chain the \(n+1\) rule is hardly the better one. For \(m=6\) it clearly is: the wrong rule places the mode at the zone edge, 14.3 cm⁻¹ below the value with moving Al, while the \(n+1\) rule is 4.1 cm⁻¹ too high, or 1.8% of that value. Accordingly, \(\delta\) rises from 0.47 to 0.77: between the first mode and the last, \(|\varphi|\) grows much less than \(\theta\) in \(\delta=1+2\varphi/\theta\).

With six AlAs monolayers between slabs instead of sixty, the frequencies at zero superlattice wavevector shift by at most 0.16 cm⁻¹.

For the bond model, take \(s_L/s_G=0.7\) and \(f'/B=0.75\), and normalise all modes to the same sum of mass times squared displacement. The squared \(xy\) elements of modes 1, 3 and 5 are then in the ratio \(1:0.075:0.011\), and the squared \(xx\) elements of modes 2, 4 and 6 are 0.0008, 0.0037 and 0.0075 on the same scale. For Gaussian electron and hole densities of widths \(0.30n\) and \(0.20n\) monolayers, with densities and potential sampled at the As planes, the squared Fröhlich couplings of modes 2, 4 and 6 are in the ratio \(1:0.004:0.0004\). These strengths depend on the chosen parameters, and the small Fröhlich values of modes 4 and 6 also depend on the sampling; the zeros follow from symmetry.

The chain omits longer-range forces, differences in \(K\) between the materials, and interface mixing. Its \(\delta\) is thus a property of the model, not a measured value for GaAs/AlAs; second-neighbour springs, for example, would change it. When measured frequencies are plotted against \(m/(n+1)\) to obtain the bulk branch, the uncertainty in \(\delta\) becomes an uncertainty in \(q\), which shrinks as \(1/n\) at fixed \(q\). Unequal barriers or rough interfaces remove the symmetry behind the polarisation rule, and an in-plane wavevector requires a treatment beyond this chain. The full figures are in the numerical output below.

## Computed results

```
Masses Ga, Al, As: 70, 27, 75 u
Reduced mass of GaAs: 36.207 u
Force constant: 90 N/m
GaAs monolayers: 6; AlAs monolayers: 60
Bulk optical branch, q=0: 290.48 cm^-1
Bulk optical branch, q=2pi/a: 208.91 cm^-1
Immobile Al: mode, q (2pi/a), frequency (cm^-1), cation sum
  1  0.1429  288.66  4.3813
  2  0.2857  283.21  0.0000
  3  0.4286  274.20  1.2540
  4  0.5714  261.76  0.0000
  5  0.7143  246.05  0.4816
  6  0.8571  227.34  0.0000
Moving Al: mode, q (2pi/a), frequency (cm^-1), kappa, phi (rad)
  1  0.1545  288.35  -0.3650  -0.1280
  2  0.3077  282.05  -0.3609  -0.2417
  3  0.4585  271.87  -0.3612  -0.3296
  4  0.6063  258.22  -0.3742  -0.3831
  5  0.7498  241.67  -0.4119  -0.3901
  6  0.8861  223.23  -0.5000  -0.3182
Moving Al: mode, effective delta = mode*pi/theta - n
  1  0.4724
  2  0.5000
  3  0.5424
  4  0.5977
  5  0.6688
  6  0.7714
Ratio r for Al barrier: 0.2724
Long-wave delta, Al: formula 0.4627, 100-layer slab 0.4628
Long-wave delta, barrier cation 1e6 u: formula 1.0000, slab 1.0000
Largest shift with 6 AlAs monolayers: 0.158 cm^-1
Bond strengths Ga-As, Al-As: 1.0, 0.7 (relative)
Raman: mode, |xy|^2, |xx|^2 (both relative to |xy|^2 of mode 1)
  1  1.00000  0.00000
  2  0.00000  0.00077
  3  0.07530  0.00000
  4  0.00000  0.00366
  5  0.01088  0.00000
  6  0.00000  0.00749
Carrier widths: electron 0.30 n, hole 0.20 n (monolayers)
Froehlich coupling squared relative to mode 2, modes 1 to 6:
  0.00000  1.00000  0.00000  0.00404  0.00000  0.00045
```
